**Hydrogen polarizability at imaginary frequency and the C6 coefficient**

The program solves \((D+iu)\chi=g\) on a logarithmic radial grid, where \(D\) is the \(l=1\) radial Hamiltonian minus the ground-state energy, \(g=2r^2e^{-r}\), and \(\alpha(iu)=\tfrac23\mathrm{Re}\int g\chi\,dr\). It asserts that \(\alpha(0)=4.5\) atomic units, that the grid error falls by a factor of four when the step is halved, and that the static solution agrees with its closed form. At the tabulated nonzero frequencies it asserts \(1/u^2-4/(3u^4)<\alpha(iu)<1/u^2\) and the single-pole upper bound. At all tabulated frequencies it compares the grid values with a sum over states from a Laguerre basis. The coefficient \(C_6=(3/\pi)\int_0^\infty\alpha(iu)^2du\) is compared with the double sum of second-order perturbation theory, which uses neither the radial grid nor the frequency integral. Both routes print 3.8833433 eV Å⁶, or 6.499027 atomic units. The single-pole bound is 4.27797 eV Å⁶, a factor of 1.10162 above the computed coefficient.

## Numerical verification

```python
"""Hydrogen: dipole polarizability at imaginary frequency and C6.

Result under test (atomic units):
  alpha(iu) = (2/3) Re <g|(D+iu)^-1|g>,   g = r*u0,  u0 = 2 r exp(-r),
  D = -1/2 d2/dr2 + 1/r^2 - 1/r + 1/2     (l = 1 radial operator minus E0),
  alpha(0) = 9/2,   1/u^2 - 4/(3u^4) < alpha(iu) < 1/u^2,
  C6 = (3/pi) * integral_0^inf alpha(iu)^2 du = 6.499.
The grid solution is compared with a Laguerre-basis sum over states.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.linalg import eigh, solve_banded
from scipy.special import eval_genlaguerre, gammaln, roots_genlaguerre

HARTREE = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e10      # angstrom
VOLUME = BOHR**3
C6_UNIT = HARTREE * BOHR**6
R_MIN, R_MAX = 1e-5, 40.0                               # bohr
COARSE, FINE = 800, 1600                                # grid intervals


def ground(r):
    return 2 * r * np.exp(-r)


def dipole_source(r):
    return r * ground(r)


def solve_response(u, source, intervals):
    """Solve (D+iu) chi = source with r=exp(x), chi=sqrt(r)*phi.

    Returns r, phi and (2/3) Re <source|chi>.
    """
    x = np.linspace(np.log(R_MIN), np.log(R_MAX), intervals + 1)
    h = x[1] - x[0]
    r = np.exp(x[1:-1])
    rhs = r**1.5 * source(r)
    bands = np.zeros((3, r.size), dtype=complex)
    bands[0, 1:] = -0.5 / h**2
    bands[2, :-1] = -0.5 / h**2
    bands[1] = 1 / h**2 + 9 / 8 - r + r**2 * (0.5 + 1j * u)
    phi = solve_banded((1, 1), bands, rhs.astype(complex))
    return r, phi, (2 / 3) * h * np.sum(rhs * phi).real


def extrapolated(u, source=dipole_source):
    """Remove the h^2 error with two grids."""
    coarse = solve_response(u, source, COARSE)[2]
    fine = solve_response(u, source, FINE)[2]
    return (4 * fine - coarse) / 3


def casimir_polder(nodes, scale=0.5):
    t, weight = np.polynomial.legendre.leggauss(nodes)
    u = scale * (1 + t) / (1 - t)
    jacobian = 2 * scale / (1 - t)**2
    alpha = np.array([extrapolated(v) for v in u])
    return 3 / np.pi * np.sum(weight * jacobian * alpha**2)


def laguerre_states(size):
    """Eigenvalues of D and squared overlaps with g in a Laguerre basis."""
    x, weight = roots_genlaguerre(size + 4, 2)
    r, weight = x / 2, weight / 8       # integrates r^2 exp(-2r) * polynomial
    value, slope = [], []
    for k in range(size):
        norm = np.exp(0.5 * (5 * np.log(2) + gammaln(k + 1) - gammaln(k + 5)))
        lag = eval_genlaguerre(k, 4, x)
        dlag = -eval_genlaguerre(k - 1, 5, x) if k > 0 else np.zeros_like(x)
        # basis function and derivative, both divided by r*exp(-r)
        value.append(norm * r * lag)
        slope.append(norm * (2 * lag + 2 * r * dlag - r * lag))
    value, slope = np.array(value), np.array(slope)
    overlap = (value * weight) @ value.T
    assert np.max(np.abs(overlap - np.eye(size))) < 1e-8
    potential = 1 / r**2 - 1 / r + 0.5
    matrix = 0.5 * (slope * weight) @ slope.T
    matrix += (value * weight * potential) @ value.T
    energy, vectors = eigh((matrix + matrix.T) / 2)
    g_vector = value @ (weight * 2 * r)
    return energy, (vectors.T @ g_vector)**2


# Static response: value, order of convergence, and pointwise solution
static_coarse = solve_response(0.0, dipole_source, COARSE)[2]
r_grid, phi_static, static_fine = solve_response(0.0, dipole_source, FINE)
static = extrapolated(0.0)
error_ratio = (static_coarse - 4.5) / (static_fine - 4.5)
closed_phi = (r_grid + r_grid**2 / 2) * ground(r_grid) / np.sqrt(r_grid)
static_deviation = np.max(np.abs(phi_static - closed_phi))
assert abs(static - 4.5) < 1e-5
assert abs(error_ratio - 4) < 0.05
assert static_deviation < 5e-4          # second-order grid error

# Sum over states, independent of the radial grid
omega, g_squared = laguerre_states(40)
strength = (2 / 3) * omega * g_squared
assert abs(omega[0] - 3 / 8) < 1e-8
assert abs(strength.sum() - 1) < 1e-8
second_moment = (2 / 3) * quad(lambda r: (ground(r) / r)**2, 0, np.inf)[0]
assert abs(second_moment - 4 / 3) < 1e-8

# Frequency table, bounds and comparison with the sum over states
table = []
for u_ev in (0, 5, 10, 20, 50, 100, 200, 1000):
    u = u_ev / HARTREE
    alpha = extrapolated(u)
    from_states = np.sum(strength / (omega**2 + u**2))
    assert abs(alpha / from_states - 1) < 1e-4
    if u > 0:
        assert 1 - second_moment / u**2 < u**2 * alpha < 1
        assert alpha < 4.5 / (1 + 4.5 * u**2)
    table.append((u_ev, alpha * VOLUME, u**2 * alpha))

# Tail identity u^2 alpha = 1 - beta and the limit of u^2 beta
for u in (0.5, 1.0, 3.0):
    beta = extrapolated(u, ground)
    assert abs(u**2 * extrapolated(u) - (1 - beta)) < 1e-5
tail = []
for u_ev in (3e3, 3e4, 3e5):
    u = u_ev / HARTREE
    tail.append((u_ev, u**2 * extrapolated(u, ground)))
tail_values = [entry[1] for entry in tail]
assert tail_values[0] < tail_values[1] < tail_values[2] < 4 / 3
assert tail_values[2] > 0.97 * 4 / 3

# Average of the squared dipole coupling over both directions.
# Six axis directions integrate quadratic functions on a sphere exactly.
axes = np.vstack([np.eye(3), -np.eye(3)])
coupling = axes @ np.diag([1.0, 1.0, -2.0]) @ axes.T
angular_factor = np.mean(coupling**2)
assert abs(angular_factor - 6 / 9) < 1e-12

# C6 by frequency integration and by the two-atom perturbation sum
c6_by_nodes = {n: casimir_polder(n) for n in (4, 8, 16, 32)}
c6 = c6_by_nodes[32]
pair_sum = np.sum(np.outer(g_squared, g_squared)
                  / (omega[:, None] + omega[None, :]))
c6_states = angular_factor * pair_sum
c6_pole = 0.75 * static**1.5
assert abs(c6 - c6_states) < 2e-5
assert abs(c6 - 6.499) < 5e-4
assert c6 < c6_pole

step = np.log(R_MAX / R_MIN) / FINE
print(f"Hartree energy: {HARTREE:.6f} eV")
print(f"Bohr radius: {BOHR:.8f} angstrom")
print(f"grid from {R_MIN * BOHR:.3e} to {R_MAX * BOHR:.3f} angstrom")
print(f"grid intervals: {COARSE} and {FINE}; fine step in ln r: {step:.6f}")
print(f"alpha(0), coarse grid: {static_coarse * VOLUME:.8f} angstrom^3")
print(f"alpha(0), fine grid: {static_fine * VOLUME:.8f} angstrom^3")
print(f"alpha(0), extrapolated: {static * VOLUME:.8f} angstrom^3")
print(f"alpha(0), extrapolated: {static:.7f} atomic units")
print(f"error ratio coarse/fine: {error_ratio:.4f}")
print(f"max deviation of static phi: {static_deviation:.2e} atomic units")
print(f"lowest excitation energy: {omega[0] * HARTREE:.5f} eV")
print(f"sum of oscillator strengths: {strength.sum():.8f}")
print(f"limit of u^2*alpha: {VOLUME * HARTREE**2:.4f} angstrom^3 eV^2")
print("u (eV) | alpha(iu) (angstrom^3) | u^2*alpha / its limit")
for u_ev, alpha_volume, ratio in table:
    print(f"{u_ev:6d} | {alpha_volume:.6e} | {ratio:.6f}")
print("u (eV) | u^2*(1 - u^2*alpha/limit) (eV^2)")
for u_ev, value in tail:
    print(f"{u_ev:8.0f} | {value * HARTREE**2:.2f}")
print(f"limit of that column: {second_moment * HARTREE**2:.2f} eV^2")
print(f"angular average of squared coupling: {angular_factor:.6f}")
print(f"frequency scale of the map: {0.5 * HARTREE:.4f} eV")
for nodes, value in c6_by_nodes.items():
    print(f"C6, {nodes:2d} nodes: {value * C6_UNIT:.7f} eV angstrom^6")
print(f"C6, double sum: {c6_states * C6_UNIT:.7f} eV angstrom^6")
print(f"C6, 32 nodes: {c6:.6f} atomic units")
print(f"C6, double sum: {c6_states:.6f} atomic units")
print(f"single-pole upper bound: {c6_pole * C6_UNIT:.5f} eV angstrom^6")
print(f"single-pole bound / C6: {c6_pole / c6:.5f}")
print("checks complete")
```

Printed output:

```
Hartree energy: 27.211386 eV
Bohr radius: 0.52917721 angstrom
grid from 5.292e-06 to 21.167 angstrom
grid intervals: 800 and 1600; fine step in ln r: 0.009501
alpha(0), coarse grid: 0.66684479 angstrom^3
alpha(0), fine grid: 0.66683460 angstrom^3
alpha(0), extrapolated: 0.66683120 angstrom^3
alpha(0), extrapolated: 4.5000000 atomic units
error ratio coarse/fine: 4.0001
max deviation of static phi: 1.43e-05 atomic units
lowest excitation energy: 10.20427 eV
sum of oscillator strengths: 1.00000000
limit of u^2*alpha: 109.7248 angstrom^3 eV^2
u (eV) | alpha(iu) (angstrom^3) | u^2*alpha / its limit
     0 | 6.668312e-01 | 0.000000
     5 | 5.575383e-01 | 0.127031
    10 | 3.797799e-01 | 0.346120
    20 | 1.742854e-01 | 0.635355
    50 | 3.882849e-02 | 0.884679
   100 | 1.052888e-02 | 0.959572
   200 | 2.707747e-03 | 0.987105
  1000 | 1.096451e-04 | 0.999274
u (eV) | u^2*(1 - u^2*alpha/limit) (eV^2)
    3000 | 823.03
   30000 | 930.46
  300000 | 968.75
limit of that column: 987.28 eV^2
angular average of squared coupling: 0.666667
frequency scale of the map: 13.6057 eV
C6,  4 nodes: 3.9046050 eV angstrom^6
C6,  8 nodes: 3.8833543 eV angstrom^6
C6, 16 nodes: 3.8833433 eV angstrom^6
C6, 32 nodes: 3.8833433 eV angstrom^6
C6, double sum: 3.8833433 eV angstrom^6
C6, 32 nodes: 6.499027 atomic units
C6, double sum: 6.499027 atomic units
single-pole upper bound: 4.27797 eV angstrom^6
single-pole bound / C6: 1.10162
checks complete
```
